# Onsager escape at low field: a slope-to-intercept ratio independent of pair separation

## 1. What goes wrong without the result

Vacuum-ultraviolet light from a plasma creates electron-hole pairs in a low-k film. At low field many pairs recombine under their own attraction; those that escape carry photocurrent or become trapped and charge the film. The escape yield rises with field, and it is tempting to fit that relative rise to obtain the initial separation $r_0$ of the pairs.

At low field the fit returns noise. In the example below, yields for $r_0=3$ nm and $r_0=8$ nm differ by a factor of about 100, yet both have the same initial relative slope, 43 cm/MV. The slope measures permittivity and temperature; the separation sits in the intercept and in the higher-field curvature. A simulation can fail in another way: if its box is too small, the linear rise disappears.

The result to implement is

$$P(r_0,E)=e^{-r_c/r_0}\left[1+\frac{e r_c E}{2k_BT}+O(E^2)\right],\qquad r_c=\frac{e^2}{4\pi\varepsilon_0\kappa k_BT}. \tag{1}$$

$P$ is the escape probability averaged over isotropic pair directions, $E\ge0$ the field magnitude in the film, and $\kappa$ the relative permittivity. At the Onsager radius $r_c$ the Coulomb energy equals $k_BT$ in magnitude.

Equation (1) assumes one isolated pair in an unbounded uniform medium, constant isotropic diffusion coefficients with mobilities given by the Einstein relation, and certain recombination at zero separation.

## 2. The equation for the escape probability

Let $\mathbf r$ point from the negative to the positive charge, let the field point along $+z$, and write $\mu=\cos\theta=z/r$. The pair energy divided by $k_BT$ is

$$u=-\frac{r_c}{r}-Fz,\qquad F=\frac{eE}{k_BT}.$$

The forces on the two charges are opposite, so their drifts add in the relative coordinate. With $D=D_++D_-$, a short time $\delta t$ gives a mean displacement $-D\nabla u\,\delta t$ and a variance $2D\,\delta t$ along each axis. The escape probability before the step equals its average after the step:

$$P=P+D\,\delta t\left(-\nabla u\cdot\nabla P+\nabla^2P\right).$$

Since $\nabla u=(r_c/r^2)\hat{\mathbf r}-F\hat{\mathbf z}$,

$$\nabla^2P-\frac{r_c}{r^2}\frac{\partial P}{\partial r}+F\frac{\partial P}{\partial z}=0, \tag{2}$$

with $P\to0$ as $r\to0$ and $P\to1$ as $r\to\infty$. The diffusion coefficient has cancelled.

At zero field $P_0''+(2/r-r_c/r^2)P_0'=0$, so $P_0'=Cr^{-2}e^{-r_c/r}$. Integration gives $(C/r_c)e^{-r_c/r}$ plus a constant. The condition at the origin removes the constant and the condition at infinity sets $C=r_c$:

$$P_0=e^{-r_c/r}. \tag{3}$$

## 3. Solution at any field

Define

$$A=\frac{r_c}{r},\quad B=\frac{Fr(1+\mu)}2,\quad p_s(x)=\frac{e^{-x}x^s}{s!},\quad Q_s(A)=\sum_{m=0}^{s}p_m(A).$$

The solution of (2) is

$$P=\sum_{s=0}^{\infty}p_s(B)\,Q_s(A). \tag{4}$$

It is the probability that a Poisson number of mean $A$ does not exceed an independent one of mean $B$. The proof is by substitution.

**Derivatives with respect to A and B.** From $p_s'=p_{s-1}-p_s$ follows $Q_s'=-p_s$. Let $w=AB$, $\epsilon=e^{-A-B}$ and $f(w)=\sum_s w^s/(s!)^2$. Then

$$P_A=-\sum_sp_s(B)p_s(A)=-\epsilon f.$$

Differentiating $p_s(B)$ and shifting the index in one sum gives

$$P_B=\sum_sp_s(B)\,[Q_{s+1}-Q_s]=\sum_sp_s(B)p_{s+1}(A)=\epsilon Af',$$

because $f'=\sum_s w^s/[s!(s+1)!]$. The same series shows that $(wf')'=f$. Differentiating again,

$$P_{AA}+P_A=-\epsilon Bf',\qquad P_{AB}+P_A=-\epsilon Af'. \tag{5}$$

**Derivatives in space.** For $r>0$, $\nabla A=-(A/r)\hat{\mathbf r}$ and $\nabla B=(F/2)(\hat{\mathbf r}+\hat{\mathbf z})$, hence

$$\nabla^2A=0,\quad \nabla^2B=\frac Fr,\quad |\nabla A|^2=\frac{A^2}{r^2},\quad |\nabla B|^2=\frac{FB}{r},\quad \nabla A\cdot\nabla B=-\frac{AB}{r^2}.$$

With $\mathbf b=-\nabla u=-(A/r)\hat{\mathbf r}+F\hat{\mathbf z}$,

$$\mathbf b\cdot\nabla A=\frac{A^2}{r^2}-\frac{F\mu A}{r},\qquad \mathbf b\cdot\nabla B=-\frac{AB}{r^2}+\frac{FB}{r}.$$

**Substitution.** Multiply (2) by $r^2$ and replace $F\mu r$ by $2B-Fr$. The left side becomes

$$A\left[A(P_{AA}+P_A)-2B(P_{AB}+P_A)-BP_B\right]+Fr\left[BP_{BB}+P_B+BP_B+AP_A\right].$$

By (5) the first bracket is $\epsilon wf'(-1+2-1)=0$. In the second, the first two terms are $\partial_B(BP_B)=\partial_B(\epsilon wf')=-\epsilon wf'+\epsilon Af$. Adding $BP_B=\epsilon wf'$ and $AP_A=-\epsilon Af$ gives zero.

**Boundary values and uniqueness.** The Poisson reading gives $e^{-A}\le P\le e^{-A}+1-e^{-B}$: a zero first number suffices for escape, and otherwise the second must be at least one. As $r\to0$, $A\to\infty$ and $B\to0$, so $P\to0$. As $r\to\infty$, $A\to0$, so $P\to1$ in every direction. The difference of two solutions vanishes at both limits. Equation (2) has no term proportional to $P$ itself, so by the maximum principle that difference has no interior positive maximum or negative minimum. It is therefore zero.

A simulation of 20,000 random walks with $r_0=r_c$ and $F=1/r_c$ checks (2) and (4) together. It gave an escape fraction of 0.527 against 0.524 from (4), within its statistical error of about 0.004. The zero-field value is 0.368.

## 4. Expansion in the field

Expanding (4) in $B$ produces successive differences of $Q_s$:

$$P=Q_0+B(Q_1-Q_0)+\frac{B^2}{2}(Q_2-2Q_1+Q_0)+\cdots$$

Here $Q_0=e^{-A}$, $Q_1-Q_0=Ae^{-A}$ and $Q_2-Q_1=\tfrac12A^2e^{-A}$, so

$$P=e^{-A}\left[1+AB+B^2\left(\frac{A^2}{4}-\frac A2\right)+\cdots\right]. \tag{6}$$

The separation cancels in $AB=Fr_c(1+\mu)/2$ because $A$ falls as $1/r$ while $B$ grows as $r$. Section 5 shows where the isotropic part of this term comes from. For isotropic directions $\langle1+\mu\rangle=1$ and $\langle(1+\mu)^2\rangle=4/3$, so

$$P=e^{-r_c/r_0}\left[1+\frac{Fr_c}{2}+\frac{F^2r_c(r_c-2r_0)}{12}+\cdots\right]. \tag{7}$$

Restoring $F$ gives (1), with

$$\frac{\text{slope}}{\text{intercept}}=\frac{er_c}{2k_BT}=\frac{e^3}{8\pi\varepsilon_0\kappa k_B^2T^2}. \tag{8}$$

A separate numerical solution of (2), extrapolated to zero field, gave this ratio as 0.5000, 0.5000, 0.5000 and 0.4998 in units where $r_c=F/E=1$, for $r_0/r_c=0.15$, 0.3, 1 and 3.

Three consequences matter in use.

- **Spread of separations.** Averaging over a distribution of $r_0$ multiplies slope and intercept by the same $\langle e^{-r_c/r_0}\rangle$. The measured ratio keeps this value if $Fr_c$ is small and $Fr_0$ is small for the separations that contribute.
- **Directed pairs.** The linear term becomes $Fr_c(1+\langle\mu\rangle)/2$. It doubles if every positive charge starts exactly downfield of its partner ($\mu=1$), and vanishes if every one starts exactly upfield ($\mu=-1$).
- **Range.** The second-order term divided by the linear one is $F(r_c-2r_0)/6$. For $r_0\gg r_c$ this tends to $-Fr_0/3$, so small $Fr_c$ alone is not enough.

## 5. Where the linear term comes from

Reversing the field cannot change an isotropic average, so the linear term is really linear in $|E|$. Ordinary perturbation theory near the pair cannot produce such a term; it comes from distances of order $1/F=k_BT/(eE)$.

Near the pair write $P=P_0+FP_1$. At first order (2) gives

$$\nabla^2P_1-\frac{r_c}{r^2}\frac{\partial P_1}{\partial r}=-\mu\frac{r_c}{r^2}P_0.$$

Try $P_1=k\mu P_0+cP_0$. The radial operator annihilates $P_0$, and the angular part leaves $-2k\mu P_0/r^2$, so $k=r_c/2$. The constant $c$ stays free. A further solution proportional to $\mu$ that grows as $r$ is excluded, because $Fr$ would be of order one in the far region, where $P$ is 1 at leading order.

In the far region, $r\sim1/F\gg r_c$, the Coulomb drift is negligible and $C=1-P$ obeys $\nabla^2C+F\partial_zC=0$. Setting $C=e^{-Fz/2}h$ gives $\nabla^2h=(F^2/4)h$, whose decaying spherical solution is proportional to $e^{-Fr/2}/r$. Since $1-P_0\to r_c/r$, the amplitude is $r_c$:

$$C=\frac{r_c}{r}e^{-F(r+z)/2}\simeq\frac{r_c}{r}-\frac{Fr_c(1+\mu)}{2}\qquad(Fr\ll1). \tag{9}$$

Comparison with the near form fixes $c=r_c/2$, in agreement with (6).

**Small simulation box.** If $P=1$ is imposed on a sphere of radius $R\ll1/F$, the first-order isotropic part $cP_0$ must vanish at $R$, so $c=0$. With $R=20r_c$ and $FR=0.08$ the computed ratio was 0.006 instead of 0.5. A box must be many times $k_BT/(eE)$ in size, which grows as the field falls. The error shrinks slowly: for $FR\gg1$ a rise measured against the zero-field yield of the same box gives a ratio too low by a fraction of about $2/(FR)$, which is 20% at $FR=10$ and 10% at $FR=20$.

**Finite recombination radius.** Let recombination be certain at $r=a$. The zero-field solution is then

$$P_0=\frac{e^{-r_c/r}-e^{-r_c/a}}{1-e^{-r_c/a}},\qquad 1-P_0\to\frac{R_a}{r},\qquad R_a=\frac{r_c}{1-e^{-r_c/a}}. \tag{10}$$

The first-order source is still proportional to $\mu$, so the isotropic part is again $cP_0$. The far solution now has amplitude $R_a$, giving $c=R_a/2$: the ratio becomes $eR_a/(2k_BT)$, still independent of $r_0$. For $a=0.5r_c$ this is 0.5783 in the units above, and the numerical solution gave 0.5782 at both $r_0=0.8r_c$ and $2r_c$. For $a\ll r_c$, $R_a\to r_c$. For $a\gg r_c$, $R_a\to a$, as for neutral particles.

## 6. Implementation

With lengths in nm, $E$ in MV/cm and $V_T=k_BT/e$ in volts, $F=0.1E/V_T$ in nm⁻¹, and the ratio is $0.1\,r_c/(2V_T)$ in cm/MV.

1. Compute $r_c$, $F$ and the intercept $e^{-r_c/r_0}$.
2. Use the linear law if $F|r_c-2r_0|/6$ is below the accepted relative error of the rise and both $Fr_c$ and $Fr_0$ are small. The first condition alone can mislead: it is met at $r_0=r_c/2$ for any field.
3. Otherwise sum (4) and average over $\mu$ from $-1$ to 1 with weight ½. All terms are positive. Stopping at $s=N$ leaves an error no larger than the probability that a Poisson number of mean $B$ exceeds $N$; the largest $B$ is $Fr_0$. This bound is absolute, so make it small compared with $P$ itself: for $r_0=3$ nm at 0.005 MV/cm in the example below, stopping at $N=1$ has a bound of 0.0016 yet misses 9% of the rise.
4. Check that the distance to the electrodes is many times $1/F$; ten times still leaves an error of 15–20% in the rise (Sections 5 and 8).

## 7. Worked example: a porous organosilicate film

Take $\kappa=2.5$, $T=300$ K, a thickness of 1000 nm and $E=0.005$ MV/cm, which is 0.50 V across the film. Then $V_T=25.85$ mV and $r_c=22.28$ nm, so

$$\frac{er_c}{2k_BT}=0.1\times\frac{22.28}{2\times0.02585}=43.1\ \text{cm/MV}=4.31\times10^{-5}\ \text{cm/V}.$$

The linear rise is $43.09\times0.005=21.5\%$. For $r_0=5$ nm the intercept is $e^{-22.28/5}=0.0116$, and the second-order term adds 0.85%, for a total of 22.4%. The full sum gives the same rise and a yield of 0.0142.

| $r_0$ (nm) | $P(0)$ | $P(E)$ | Rise |
|---|---|---|---|
| 3 | 0.000595 | 0.000730 | 22.7% |
| 5 | 0.0116 | 0.0142 | 22.4% |
| 8 | 0.0617 | 0.0753 | 22.0% |

At higher field the separation becomes visible. The table gives $P(E)/P(0)$.

| $E$ (MV/cm) | Linear | 3 nm | 5 nm | 8 nm |
|---|---|---|---|---|
| 0.02 | 1.86 | 2.05 | 2.00 | 1.92 |
| 0.1 | 5.31 | 11.1 | 8.31 | 5.80 |
| 0.5 | 22.5 | 222 | 47.6 | 13.3 |

The linear law mostly underestimates the yield here, but for 8 nm at 0.5 MV/cm it overestimates it. Since $P\le1$, the ratio cannot exceed $e^{r_c/r_0}$, which is about 16 for 8 nm; the linear value of 22.5 is impossible there.

## 8. The example beside real films

The permittivity is in the usual range for porous organosilicates. The separations are assumed values, not measurements. The thickness suits a thick test film; interconnect layers are often nearer 100 nm. The field is low, about a thousandth of a rough breakdown field of 5 MV/cm. Ten volts across this film would give 0.1 MV/cm, where for $r_0=5$ nm the linear factor is 5.3 and the full one 8.3. Such cases need (4).

**Electrodes** are the main limit on the linear law at low field in a film with little trapped charge. Here $1/F=51.7$ nm. As a rough stand-in for two planar electrodes, take a pair at mid-film and a collecting sphere of radius 500 nm, half the thickness, around it. Pairs created nearer a face are affected more strongly, which matters if the light is absorbed within a few $1/F$ of the illuminated face. For $r_0=5$ nm at mid-film, the sphere raises the zero-field yield by 4.6% and reduces the relative rise from 22.4% to 17.1%. The yield in the field hardly changes: $1.0456\times1.1707=1.224$ times the unbounded intercept, as without the sphere. In this case the error therefore lies in the yield measured at zero field; an intercept extrapolated from fields with $1/F$ well below the half-thickness is the better choice, provided the fit includes the curvature. Over 0.005 to 0.02 MV/cm a straight line gives an intercept 4% low and a ratio near 53 cm/MV, while a quadratic fit gives 43 cm/MV. The sphere overstates the mid-film effect: two absorbing planes 500 nm away raise the zero-field yield by 3.1% and leave a rise of about 19%. For a pair 50 nm from one plane the zero-field yield is about 25% high, the yield in the field about 10% high, and the rise only about 7.5%. These figures treat the planes as sinks for the relative coordinate and neglect image charges. In a 100 nm film the half-thickness would be about $1/F$ at this field, and (1) should not be used.

**Trapped charge** changes the local field. A uniform net density of $10^{13}$ cm⁻³ adds or subtracts 0.00036 MV/cm at the film faces, 7% of $E$. This density is an assumed, low value, only $10^{9}$ cm⁻² through the film. The face field is proportional to it: it equals $E$ at $1.4\times10^{14}$ cm⁻³ and is seven times $E$ at $10^{15}$ cm⁻³ ($10^{11}$ cm⁻²), where the applied field no longer sets the yield over most of the film. This extra field falls linearly to zero at mid-film, so pairs farther from the faces see a smaller change. Near a collecting electrode, (1) fails even without trapped charge.

**Permittivity and microscopic structure** are less well controlled. With $r_0=5$ nm and the other inputs fixed, a permittivity of 2.0 throughout the film raises the ratio to 54 cm/MV and lowers the intercept to 0.0038, a third of its former value. A change confined to the immediate surroundings of the pair would act mainly on the intercept, because the ratio is set by the amplitude of $1-P_0$ at large distance (Section 5). An inward hop of 1 nm from $r_0$ changes the Coulomb energy by 1.1 $k_BT$, so continuous diffusion is a marginal description at that distance; the resulting error has not been computed. If tunnelling enlarges the recombination radius to 2 nm, the intercept falls by 0.12% and the ratio changes by about 0.001%.

**Temperature** enters (8) as $T^{-2}$ at fixed $\kappa$. At 400 K the ratio falls to 24 cm/MV, while the intercept for $r_0=5$ nm rises to 0.035.

A measured photocurrent also contains the generation rate and the fraction of escaped carriers collected. Its slope-to-intercept ratio can be compared with (8) if neither varies appreciably with field over the fitted range. The remaining values are in the numerical output.

## Computed results

```
TESTS (unit of length rc)
r0=0.15: isotropic slope 0.5000, cos slope 0.5001
r0=0.30: isotropic slope 0.5000, cos slope 0.5000
r0=1.00: isotropic slope 0.5000, cos slope 0.5000
r0=3.00: isotropic slope 0.4998, cos slope 0.4996
contact radius 0.5: slopes 0.5782, 0.5782; law 0.5783
small sphere R=20, F=0.004: slope 0.0059
spread of r0: slope 0.5000
Brownian escape r0=1, F=1: 0.5269; sum 0.5238; zero field 0.3679
EXAMPLE
kappa 2.5, T 300 K, thickness 1000 nm, field 0.005 MV/cm
kT/e = 25.85 mV; Onsager radius = 22.28 nm
slope/intercept = 43.09 cm/MV = 4.309e-05 cm/V
field where linear term equals 1: 0.0232 MV/cm
F*rc = 0.4309; linear rise = 21.55 %
length kT/(eE) = 51.7 nm; film voltage = 0.50 V
r0=3 nm: P(0)=5.9514e-04, P(E)=7.3020e-04, rise 22.69 %
   E^2 term +1.13 %, rise/E at 1e-5 MV/cm 43.10 cm/MV
r0=5 nm: P(0)=1.1608e-02, P(E)=1.4208e-02, rise 22.40 %
   E^2 term +0.85 %, rise/E at 1e-5 MV/cm 43.10 cm/MV
r0=8 nm: P(0)=6.1728e-02, P(E)=7.5284e-02, rise 21.96 %
   E^2 term +0.44 %, rise/E at 1e-5 MV/cm 43.09 cm/MV
FIELD SCAN, P(E)/P(0)
E=0.001 MV/cm: linear 1.043; full at 3,5,8 nm 1.044 1.043 1.043
E=0.02 MV/cm: linear 1.862; full at 3,5,8 nm 2.053 1.996 1.919
E=0.1 MV/cm: linear 5.309; full at 3,5,8 nm 11.096 8.309 5.803
E=0.5 MV/cm: linear 22.546; full at 3,5,8 nm 221.837 47.578 13.285
NEGLECTED EFFECTS (r0 = 5 nm)
collecting sphere 500 nm: intercept +4.56 %, field rise 17.07 %
sink radius 2 nm: intercept -0.124 %, ratio +0.00145 %
net trapped charge 1e+13 /cm3: face field 0.00036 MV/cm = 7.2 % of E
inward hop of 1 nm: Coulomb energy change 1.11 kT
local kappa 2.0: ratio 53.86 cm/MV, P(0)=3.8104e-03
T 400 K: ratio 24.24 cm/MV, P(0)=3.5365e-02
rough breakdown field 5 MV/cm: 1000 times E
Coulomb field of partner at r0: 0.230 MV/cm
```
